# Inferring the Pockels response of a Mach–Zehnder modulator from its fringes

A Mach–Zehnder modulator turns a voltage-induced phase difference between two waveguides into a change of transmitted power. From ten transmission readings we shall infer its half-wave voltage–length product, the balance of its two arms and the electro-optic coefficient of its active film, each with an uncertainty. At each **Predict**, write down an answer before reading on.

## The device and the data

The device is a model of barium titanate on silicon. Each arm is a silicon waveguide whose mode reaches into a barium titanate film between two electrodes. The electrode gap is $g$ = (3.00 ± 0.05) µm, the electrode length is $L$ = (1.00 ± 0.01) mm, and the vacuum wavelength $\lambda$ = 1550 nm is taken as free of error. Every ± denotes a standard uncertainty. The dimensions, readings and uncertainties are made up for this exercise.

In run 1, a voltage $V$ lies across the gap of arm 1 and none across that of arm 2. In run 2, the push–pull run, $V$ lies across the gap of arm 1 and $-V$ across that of arm 2. The transmission $T$, output power divided by input power, is read at the five voltages $V_j=jh$, with $j=-2,\dots,2$ and step $h$.

| Run | $h$ (V) | $T_{-2}$ | $T_{-1}$ | $T_0$ | $T_1$ | $T_2$ |
|---|---|---|---|---|---|---|
| 1, one arm | 2.0 | 0.439 | 0.806 | 0.525 | 0.066 | 0.202 |
| 2, push–pull | 1.2 | 0.230 | 0.782 | 0.524 | 0.034 | 0.407 |

Each reading has an independent error of standard deviation $\sigma$ = 0.002, rounding included. The voltage scale has a relative uncertainty $u_V$ = 0.5 %, common to both runs. The half-wave voltage $V_\pi$ is the voltage that changes the phase difference between the arms by $\pi$. It is given that $h<V_\pi$ in each run.

The results hold under four premises.

1. Each arm carries one bound mode, which obeys the scalar wave equation, and its cross-section is uniform over the length $L$.
2. The film is lossless and uniformly poled, in the same direction in both arms. It has an index $n$ and one effective Pockels coefficient $r$, defined by $\delta(1/n^2)=rE$, where $E$ is the component of the applied field across the gap. The other materials do not respond to the field.
3. The voltage is static, $E$ is proportional to $V$, and optical changes are kept to first order in $E$.
4. The splitter, the combiner and any losses are independent of the voltage.

## Step 1: From field to mode index

> **Predict.** For $rE>0$, does the film's index rise or fall? Which power of $n$ multiplies the change?

Since $\delta(1/n^2)=-2\,\delta n/n^3$, the index falls:

$$\delta n=-\tfrac{1}{2} n^3rE,\qquad \delta(n^2)=-n^4rE .$$

Write the mode as $\psi(x,y)\,e^{i(\beta z-\omega t)}$, with real $\psi$, $\beta=k_0n_{\rm eff}$ and $k_0=2\pi/\lambda$. For the index profile $N(x,y)$, which equals $n$ in the film,

$$\left(\partial_x^2+\partial_y^2+k_0^2N^2\right)\psi=\beta^2\psi .$$

Vary this equation to first order, multiply by $\psi$ and integrate over the cross-section. The terms containing $\delta\psi$ cancel, because two integrations by parts move the operator onto $\psi$, which satisfies the unperturbed equation. What remains is

$$2\beta\,\delta\beta\int\psi^2\,dx\,dy=-k_0^2n^4r\int_{\rm film}E\,\psi^2\,dx\,dy .$$

Dividing by $2k_0^2n_{\rm eff}\int\psi^2\,dx\,dy$ gives

$$\delta n_{\rm eff}=-\frac{1}{2}n^3rG\,\frac Vg,\qquad G=\frac{n}{n_{\rm eff}}\,\frac{\int_{\rm film}(Eg/V)\,\psi^2\,dx\,dy}{\int\psi^2\,dx\,dy}. \tag{1}$$

This defines the electro-optic overlap $G$, with the factor $n/n_{\rm eff}$ included. By premise 3 it is independent of $V$. We orient the field axis and the voltage polarity so that $r$ and $G$ are positive.

## Step 2: From mode index to half-wave voltage

> **Predict.** How does $V_\pi$ scale with the length and the gap? What does driving the second arm change?

The phase of arm 1 changes by

$$\delta\varphi_1=k_0L\,\delta n_{\rm eff}=-KV,\qquad K=\frac{\pi n^3rGL}{\lambda g}.$$

In run 1 this is the whole change of the phase difference. Setting $KV_{\pi,1}=\pi$ gives

$$V_{\pi,1}L=\frac{\lambda g}{n^3rG}. \tag{2}$$

At fixed overlap, the half-wave voltage is therefore proportional to the gap and inversely proportional to the length.

Let arm 2 have $\eta$ times the phase shift per volt of arm 1, with $\eta$ unknown. In run 2 its voltage is reversed, so $\delta\varphi_2=+\eta KV$. The phase difference $\Phi=\varphi_2-\varphi_1$ then changes by $(1+\eta)KV$, and

$$V_{\pi,2}L=\frac{1}{1+\eta}\,\frac{\lambda g}{n^3rG}. \tag{3}$$

Equal and opposite phase shifts mean $\eta=1$, and they halve the product. This factor belongs to our convention that $V$ is the voltage across each gap. Quoted as the difference between the two signed gap voltages, the half-wave voltage of balanced arms would equal that of one arm.

## Step 3: What the readings can determine

The two arms contribute real, positive amplitudes $a_1$ and $a_2$ to the output, so

$$T=\left|a_1e^{i\varphi_1}+a_2e^{i\varphi_2}\right|^2=A+B\cos(\Phi_0+\kappa V). \tag{4}$$

Here $A=a_1^2+a_2^2$, $B=2a_1a_2$, $\Phi_0$ is the phase difference at zero voltage, and $\kappa=\pi/V_\pi$ for the run in question.

> **Predict.** Could more readings, or better ones, separate $r$ from $G$?

They could not. The quantities $n$, $r$ and $G$ enter $\kappa$ through the product $n^3rG$, so doubling $r$ and halving $G$ leaves every reading unchanged. Each run determines four parameters: $A$, $B$, $\Phi_0$ and $\kappa$.

Two discrete ambiguities remain. Reversing the signs of both $\Phi_0$ and $\kappa$ leaves (4) unchanged, so the data give the magnitude of the response and our convention supplies its sign. Adding a multiple of $2\pi$ to the phase step $\alpha=\kappa h$ also leaves the five readings unchanged. The condition $h<V_\pi$ restricts the step to $0<\alpha<\pi$ and removes this second ambiguity.

## Step 4: Inverting the fringe

The readings follow $T_j=A+B\cos(\Phi_0+j\alpha)$.

> **Predict.** Which combinations of readings eliminate $A$? How can $B$ and $\Phi_0$ then be eliminated together?

Differences between opposite voltages eliminate $A$:

$$D_1=T_{-1}-T_1=2B\sin\Phi_0\sin\alpha,$$

$$D_2=T_{-2}-T_2=2B\sin\Phi_0\sin2\alpha .$$

Both contain the factor $B\sin\Phi_0$. Provided $D_1\neq0$, their ratio and $\sin2\alpha=2\sin\alpha\cos\alpha$ give

$$\cos\alpha=\frac{D_2}{2D_1},\qquad V_\pi=\frac{\pi h}{\alpha}. \tag{5}$$

A detector gain or offset common to the five readings cancels from this result.

For the other parameters, use the symmetric combination $2T_0-T_{-2}-T_2=4B\cos\Phi_0\sin^2\alpha$. With $X=B\cos\Phi_0$ and $Y=B\sin\Phi_0$,

$$X=\frac{2T_0-T_{-2}-T_2}{4\sin^2\alpha},\qquad Y=\frac{D_1}{2\sin\alpha},\qquad A=T_0-X .$$

Then $B=\sqrt{X^2+Y^2}$, and $\Phi_0$ is the polar angle of the point $(X,Y)$.

| Quantity | Run 1 | Run 2 |
|---|---|---|
| $D_1$ | 0.740 | 0.748 |
| $D_2$ | 0.237 | -0.177 |
| $\alpha$ (rad) | 1.4100 | 1.6894 |
| $V_\pi$ (V) | 4.456 | 2.232 |
| $A$ | 0.420 | 0.420 |
| $B$ | 0.389 | 0.391 |
| $\Phi_0$ (rad) | 1.298 | 1.301 |

Five readings and four parameters leave one check. The mean $(T_1+T_{-1})/2$ has not been used, and the model predicts $A+X\cos\alpha$ for it. The reading minus the prediction is -0.0009 in run 1 and 0.0005 in run 2, both smaller in magnitude than $\sigma$.

## Step 5: Carrying the reading errors through

We propagate errors to first order: a function $f$ of independent inputs $x_i$ has the variance $\sigma_f^2=\sum_i(\partial f/\partial x_i)^2\sigma_i^2$.

> **Predict.** Is $\alpha$ best determined when zero voltage sits at a fringe maximum or halfway down the fringe? Would a smaller voltage step help?

Each of $D_1$ and $D_2$ has variance $2\sigma^2$. They share no reading, so their errors are independent. Differentiating (5) gives

$$-\sin\alpha\;\delta\alpha=\frac{\delta D_2-2\cos\alpha\;\delta D_1}{2D_1}.$$

Adding the two variances and then inserting the expression for $D_1$ yields

$$\sigma_\alpha=\frac{\sigma\sqrt{1+4\cos^2\alpha}}{\sqrt2\,|D_1|\sin\alpha}=\frac{\sigma\sqrt{1+4\cos^2\alpha}}{2\sqrt2\,B\,|\sin\Phi_0|\sin^2\alpha}. \tag{6}$$

At fixed $B$ and $\sigma$, this is smallest for $|\sin\Phi_0|=1$, halfway down the fringe, and for $\alpha=\pi/2$, where the numerator is least and the denominator greatest. At a fringe maximum both differences vanish and (5) gives no value.

Because $V_\pi\propto1/\alpha$, the readings contribute the relative uncertainty $e=\sigma_\alpha/\alpha$ to $V_\pi$. The two runs give $e_1$ = 0.14 % and $e_2$ = 0.12 %. By (6), halving the step of run 1 would multiply $e_1$ by 8.1, so that smaller step would do harm.

The product $V_\pi L$ also carries the errors of the voltage scale and the length, which we take as independent:

$$\left(\frac{\sigma_{V_\pi L}}{V_\pi L}\right)^2=e^2+u_V^2+\left(\frac{\sigma_L}{L}\right)^2. \tag{7}$$

The inferred products are

- one arm: $V_{\pi,1}L$ = (0.4456 ± 0.0050) V cm;
- push–pull: $V_{\pi,2}L$ = (0.2232 ± 0.0025) V cm.

## Step 6: Testing the factor of two

> **Predict.** To find the uncertainty of the ratio of these two products, may you add their relative uncertainties in quadrature?

You may not, because they share the errors of the length and of the voltage scale. Both cancel in the ratio of (2) to (3):

$$\eta=\frac{V_{\pi,1}}{V_{\pi,2}}-1,\qquad \sigma_\eta=(1+\eta)\sqrt{e_1^2+e_2^2}. \tag{8}$$

The data give $\eta$ = 0.997 ± 0.004. This differs from 1 by less than one standard uncertainty, so the readings are consistent with equal and opposite phase shifts and with a halved product.

## Step 7: From the product to the coefficient

Solving (2) for the combination that the fringes determine gives

$$n^3rG=\frac{\lambda g}{V_{\pi,1}L}.$$

Its relative variance is that of (7) plus $(\sigma_g/g)^2$, and its value is (1.043 ± 0.021) nm/V.

Isolating $r$ requires values of $n$ and $G$ from outside the fringe data. We assume the model parameters $n$ = 2.30 ± 0.02 and $G$ = 0.30 ± 0.03, with errors independent of each other and of all the others.

> **Predict.** Which input contributes most to the uncertainty of $r$? Allow for the exponent of $n$.

From

$$r=\frac{\lambda g}{n^3G\,V_{\pi,1}L},$$

logarithmic differentiation gives

$$\left(\frac{\sigma_r}{r}\right)^2=e_1^2+u_V^2+\left(\frac{\sigma_L}{L}\right)^2+\left(\frac{\sigma_g}{g}\right)^2+\left(\frac{3\sigma_n}{n}\right)^2+\left(\frac{\sigma_G}{G}\right)^2. \tag{9}$$

| Source | Term before squaring | Size (%) |
|---|---|---|
| Readings | $e_1$ | 0.14 |
| Voltage scale | $u_V$ | 0.50 |
| Length | $\sigma_L/L$ | 1.00 |
| Gap | $\sigma_g/g$ | 1.67 |
| Film index | $3\sigma_n/n$ | 2.61 |
| Overlap | $\sigma_G/G$ | 10.00 |
| Quadrature sum | $\sigma_r/r$ | 10.53 |

The result is $r$ = (286 ± 30) pm/V. It rests on made-up readings and assumed values of $n$ and $G$, and it is the coefficient of the model film, not a measured property of barium titanate.

The overlap contributes most, with 90 % of the variance. The readings contribute least, with 0.019 %, which is the largest fraction of the variance that better readings could remove.

## Step 8: Using the result

A second modulator is to have the same cross-section and wavelength and a push–pull half-wave voltage $V_*$ = 1.5 V.

> **Predict.** Does its required electrode length inherit the relative uncertainty of $r$?

It does not. An error in the assumed $n$ or $G$ produces a compensating error in the inferred $r$, because their combination $n^3rG$ is fixed by the data. The right-hand side of (3) is the same for both devices, so

$$L_*=\frac{V_{\pi,2}L}{V_*},$$

and the relative uncertainty of $L_*$ is that of (7) for run 2. The required length is (1.488 ± 0.017) mm. It is known to 1.1 %, although the same data and assumptions fix $r$ to 10.5 %.